# How coherency strain lowers the spinodal of a regular solution

If the stability of a mixed oxide film is read from its chemical free energy alone, the film can be predicted to unmix at temperatures where its uniform state resists every small fluctuation. The missing cost is elastic. Regions of different composition prefer different lattice parameters, yet as long as the lattice planes run through them unbroken they must fit together, and the misfit is stored as strain. In the example worked below, a solid solution with a fifth of its cations replaced has a chemical spinodal at 1857 K, but with the strain counted the limit lies at 958 K. An anneal at 1273 K falls between the two.

Let \(c\) be the fraction of the larger cation on a cubic cation lattice. In the regular-solution model the cations mix at random and the stress-free, uniform crystal has the free energy per cation
\[
f(c,T)=\Omega c(1-c)+kT\,[c\ln c+(1-c)\ln(1-c)],
\]
apart from terms linear in \(c\). A positive \(\Omega\) means that unlike neighbours cost energy. Because \(\Omega\) belongs to the uniform solution at its own preferred volume, it already contains the relaxation of atoms around cations of different size. The strain added below comes from differences of mean composition between regions, so it is not counted twice.

Consider a small change \(\delta c(\mathbf r)\) about a uniform composition \(c\). Cations are conserved, so \(\langle\delta c\rangle=0\), where the brackets denote the average over the body. The linear term of the expansion vanishes, and the chemical free energy per cation changes by \(\tfrac12 f''\langle\delta c^2\rangle\). Differentiating twice,
\[
f'=\Omega(1-2c)+kT\ln\frac{c}{1-c},\qquad
f''=-2\Omega+\frac{kT}{c(1-c)},
\]
where \(1/c+1/(1-c)=1/[c(1-c)]\) was used. The chemical spinodal is the temperature at which \(f''=0\):
\[
kT_{\rm chem}=2\Omega c(1-c).
\]

For the elastic part, let \(a(c)\) be the lattice parameter and \(\eta=d\ln a/dc\). An element whose composition has changed by \(\delta c\) would, if cut free, expand equally in all directions by the strain \(\theta=\eta\,\delta c\). Let \(\mathbf u\) be the actual displacement and \(e_{ij}=\tfrac12(\partial_i u_j+\partial_j u_i)\) the actual strain, both measured from the uniform, stress-free crystal. Stress arises from the difference \(\varepsilon_{ij}=e_{ij}-\theta\delta_{ij}\). With the Lamé constants \(\lambda\) and \(\mu\), taken independent of composition, and with repeated indices summed,
\[
\sigma_{ij}=\lambda\varepsilon_{kk}\delta_{ij}+2\mu\varepsilon_{ij}
=\lambda e_{kk}\delta_{ij}+2\mu e_{ij}-(3\lambda+2\mu)\theta\delta_{ij}.
\]

The crystal adjusts \(\mathbf u\) until \(\partial_j\sigma_{ij}=0\). Try a displacement that is a gradient, \(u_i=\partial_i\phi\). Then \(e_{ij}=\partial_i\partial_j\phi\), \(e_{kk}=\nabla^2\phi\), and equilibrium reads
\[
\partial_i\left[(\lambda+2\mu)\nabla^2\phi-(3\lambda+2\mu)\theta\right]=0 .
\]
It is satisfied if the bracket vanishes. In terms of Young's modulus \(E\) and Poisson's ratio \(\nu\),
\[
3\lambda+2\mu=\frac{E}{1-2\nu},\qquad
\lambda+2\mu=\frac{E(1-\nu)}{(1+\nu)(1-2\nu)},
\]
so that
\[
\nabla^2\phi=\frac{1+\nu}{1-\nu}\,\theta .
\]
For a periodic pattern this equation has a periodic solution because \(\langle\theta\rangle=0\). The mean strain and mean stress are then zero, as a body free of external load requires. The elastic energy is a convex function of the displacements, so this equilibrium is its minimum.

The energy density is \(\tfrac12\sigma_{ij}\varepsilon_{ij}=\tfrac12\sigma_{ij}e_{ij}-\tfrac12\sigma_{kk}\theta\). The first term averages to zero: by the symmetry of the stress and an integration by parts, \(\langle\sigma_{ij}\partial_j u_i\rangle=-\langle u_i\partial_j\sigma_{ij}\rangle=0\). For the second, the trace of the stress is
\[
\sigma_{kk}=(3\lambda+2\mu)(\nabla^2\phi-3\theta)
=\frac{E}{1-2\nu}\;\frac{(1+\nu)-3(1-\nu)}{1-\nu}\,\theta
=-\frac{2E}{1-\nu}\,\theta ,
\]
since the numerator equals \(-2(1-2\nu)\). The mean elastic energy per volume is therefore
\[
\langle w_{\rm el}\rangle=Y\eta^2\langle\delta c^2\rangle,\qquad Y=\frac{E}{1-\nu}.
\]

Flat layers show where \(Y\) comes from. Their in-plane dimensions are tied to those of their neighbours, so each layer has the in-plane elastic strain \(-\theta\) in two directions, while it relaxes freely along the normal. The two stresses \(-Y\theta\) store \(\tfrac12\cdot2\cdot Y\theta^2=Y\theta^2\). The derivation shows that in an isotropic solid without surfaces every other periodic zero-mean pattern costs the same for a given \(\langle\delta c^2\rangle\). A uniform change of composition would cost nothing, since the free body would simply expand, but conservation forbids it. This was tested by eliminating all displacements and mean strains numerically on a periodic grid of \(5\times5\times5\) points, with \(E=230\) GPa and \(\nu=0.31\). The uniform pattern had zero stiffness, and half the stiffness of the other 124 independent patterns was 333.3 GPa, equal to \(Y\).

With \(v\) the volume per cation, the elastic energy per cation is \(vY\eta^2\langle\delta c^2\rangle\). Adding it to the chemical part gives
\[
\Delta F=\tfrac12\left[f''+2w\right]\langle\delta c^2\rangle,\qquad
w=v\eta^2Y=\frac{v\eta^2E}{1-\nu}.
\]
The factor 2 arises because the chemical term carries a \(\tfrac12\) and the elastic term does not. If the bracket is positive, every small pattern raises the free energy; if it is negative, every one lowers it. Setting it to zero,
\[
\frac{kT}{c(1-c)}=2\Omega-2w
\quad\Longrightarrow\quad
kT_{\rm coh}=2(\Omega-w)\,c(1-c),
\]
and subtraction from the chemical result gives the fall
\[
\boxed{\,T_{\rm chem}-T_{\rm coh}=\frac{2v\eta^2E}{(1-\nu)k}\,c(1-c)\,}
\]

The fall does not contain \(\Omega\), but the relative fall is \(w/\Omega\). It is quadratic in \(\eta\), so it does not matter which cation is the larger, and halving the mismatch quarters the fall. If \(w\ge\Omega\), the bracket is positive at every positive temperature and there is no coherent spinodal. At fixed \(\Omega\), \(v\) and \(Y\) this happens from the mismatch \(\eta^*=\sqrt{\Omega/(vY)}\) upward. The stress-free free energy still has its miscibility gap in that case. The result excludes growth from small coherent fluctuations in the bulk; it does not exclude the nucleation of a second phase that breaks the coherency. If the moduli vary with temperature, \(w\) is to be taken at \(T_{\rm coh}\) itself, and the formula becomes an equation to be solved for it.

Within small-strain linear elasticity, a uniform mean stress, such as a substrate imposes, leaves the limit unchanged under two conditions: the moduli do not depend on composition, and \(a\) is linear in \(c\). The mean stress multiplies the average of \(\varepsilon_{ij}\) due to the fluctuation, and this average is zero because \(\langle e_{ij}\rangle\) and \(\langle\theta\rangle\) both vanish. A curved \(a(c)\) would add to \(\theta\) a term in \(\delta c^2\), whose average does not vanish. Beyond the small-strain approximation, corrections of the relative order of the mean strain remain. For flat layers clamped to an in-plane parameter \(a_s\), the energy per cation \(vY(a_s/a-1)^2=Ya(a_s-a)^2/4\) has the curvature \(2w(1-2m)\) with \(m=a_s/a-1\), so a misfit of 1% moves the limit at \(c=0.5\) in the example below by about 30 K, and third-order elastic constants contribute at the same order.

For numbers, take a cubic fluorite film in the regime of ceria–zirconia, two oxides of high permittivity with a large size mismatch. All inputs are values assumed for the example, realistic in size but not measured data: \(a=0.511\) nm at \(c=0\) and 0.541 nm at \(c=1\), linear between, with \(c\) the cerium fraction; \(\Omega=0.50\) eV; and the elastic constants already given. The fluorite cell holds four cations, so \(v=a^3/4\). The film is capped and is treated as part of a larger solid with the same elastic constants.

At \(c=0.5\), \(v=0.03638\) nm³ and \(\eta=0.05703\). Since 1 GPa nm³ is 6.2415 eV,
\[
w=0.03638\times0.05703^2\times333.3\times6.2415\ {\rm eV}=0.246\ {\rm eV}.
\]
This is 0.49 of \(\Omega\), so strain removes about half of the spinodal temperature. With \(k=8.617\times10^{-5}\) eV/K,
\[
T_{\rm chem}=\frac{2\times0.50\times0.25}{8.617\times10^{-5}}\ {\rm K}\approx2901\ {\rm K},
\qquad T_{\rm coh}\approx1472\ {\rm K},
\]
a fall of 1429 K. At \(c=0.2\), \(w=0.242\) eV and the factor \(c(1-c)\) is 0.16 in place of 0.25. The limits are then 1857 K and 958 K, a fall of 899 K. Roots found numerically from the counted arrangements of \(10^6\) cations and the grid stiffness agree with these four temperatures to within 0.1 K.

The top of the coherent curve lies at \(c=0.493\), not at one half. With a linear \(a(c)\), \(v\eta^2=a\,(da/dc)^2/4\) grows in proportion to \(a\), so the strain cost is slightly larger on the cerium-rich side. The mismatch that would remove the coherent spinodal is \(\eta^*=0.081\) at \(c=0.5\), against the actual 0.057.

At an anneal temperature of 1273 K the chemical criterion calls both compositions unstable. The coherent criterion calls \(c=0.2\) stable against small fluctuations by 315 K and \(c=0.5\) unstable by 199 K. Whether these verdicts hold depends on what the isotropic, random-mixing bulk model omits.

The first omission is cubic anisotropy. For a plane wave along the unit vector \(\mathbf n\), write \(\theta=\theta_0\cos(q\,\mathbf n\cdot\mathbf r)\) and \(\mathbf u=(\mathbf p/q)\sin(q\,\mathbf n\cdot\mathbf r)\), and let \(s=C_{11}+2C_{12}\). Equilibrium requires \(\sigma_{ij}n_j=0\), or \(\Gamma\mathbf p=s\theta_0\mathbf n\) with \(\Gamma_{ik}=C_{ijkl}n_jn_l\). The trace of the stress is \(s(e_{kk}-3\theta)\), and the mean energy \(-\tfrac12\langle\sigma_{kk}\theta\rangle\) again has the form \(Y\langle\theta^2\rangle\), now with
\[
Y(\mathbf n)=\tfrac12 s\left(3-s\,\mathbf n\cdot\Gamma^{-1}\mathbf n\right).
\]
Rough constants \(C_{11},C_{12},C_{44}=400,100,60\) GPa give \(s=600\) GPa. Along [100], \(\mathbf n\cdot\Gamma^{-1}\mathbf n=1/C_{11}\) and \(Y=450\) GPa. Along [111], \(\mathbf n\) is an eigenvector of \(\Gamma\) with eigenvalue \((C_{11}+2C_{12}+4C_{44})/3=280\) GPa, and \(Y=257\) GPa. None of 5000 random directions was softer than [111]. Waves of different wavevector contribute separately to the quadratic energy, so the softest direction sets the limit. The coherent spinodal rises to 1163 K at \(c=0.2\) and to 1799 K at \(c=0.5\). If the moduli are also supposed 10% lower when hot, the values become 1233 K and 1909 K. The verdict at \(c=0.2\) survives, but by only 40 K, and it concerns small fluctuations only. With \(Y=257\) GPa, coherent layers with about 9% and 90% cerium have a lower free energy at 1273 K than the uniform solution. The solution is then metastable and can still unmix by coherent nucleation.

The second omission is a bare surface, which changes more. Let the solid fill \(z>0\), and take
\[
\theta=\theta_0e^{-qz}\cos qx,\qquad
u_x=\frac{1+\nu}{q}\theta_0e^{-qz}\sin qx,\qquad
u_z=-\frac{1+\nu}{q}\theta_0e^{-qz}\cos qx,
\]
with \(u_y=0\). Differentiation gives \(e_{xx}=e_{zz}=(1+\nu)\theta\) and \(e_{xz}=e_{yy}=0\). The elastic strains are therefore \(\nu\theta\), \(-\theta\) and \(\nu\theta\) along \(x\), \(y\) and \(z\). These are the strains of a bar under the single stress \(\sigma_{yy}=-E\theta\). This stress does not vary along \(y\), so equilibrium holds, and the surface carries no force. The energy density is \(\tfrac12E\theta^2\) instead of \(Y\theta^2\), and the fall for this mode is \((1-\nu)/2=0.345\) of the bulk fall. Its instability temperatures in the isotropic model are 1547 K at \(c=0.2\) and 2408 K at \(c=0.5\). An uncapped film at \(c=0.2\) would thus be unstable at 1273 K. For a film on a thick substrate with the same elastic constants, the full reduction to 0.345 requires decay depths \(1/q\) well above the atomic spacing and well below the film thickness, a narrow range in a film of a few nanometres. Outside that range the instability temperature is lower than the value given.

The third omission is the cost of short wavelengths. Let each of the 12 nearest-neighbour bonds of a cation carry the energy \((\Omega/12)[c_i(1-c_j)+c_j(1-c_i)]\). With six bonds per cation, a uniform composition gives \(\Omega c(1-c)\), as it should. The part quadratic in the fluctuation is \(-\Omega\langle\delta c_i\delta c_j\rangle=-\Omega S\langle\delta c^2\rangle\), where \(S\) is the mean of \(\cos(\mathbf q\cdot\mathbf d)\) over the neighbour vectors \(\mathbf d\). Hence \(-2\Omega\) in \(f''\) becomes \(-2\Omega S\), and the spinodal falls further by \(2\Omega(1-S)c(1-c)/k\). For a wave along [100] with a wavelength of 5 nm, taken here as the film thickness, this is 105 K at \(c=0.5\). For this wave the limit of 1472 K drops to 1367 K, still above the anneal. This assigns all of \(\Omega\) to the bonds; if only \(\Omega-w\) resides there, as discussed next, the loss is about half as large. Longer waves, which can run along the film, lose less.

The fourth omission is short-range order, since real neighbours are not placed at random. At \(c=0.5\) the bond energy is that of spins \(\pm1\) with coupling \(J=\Omega/24\). On a branching tree of bonds without closed loops, the correlation between spins \(n\) bonds apart is \(\tanh^n(J/kT)\), and the number of such spins grows as \(11^n\). The summed correlation diverges when \(11\tanh(J/kT)=1\), which gives a chemical critical point of 2652 K, 249 K below random mixing. The closed loops of the real lattice lower the critical point further, to about 2370 K, so the tree gives only about half of the shift. The effect on the coherent limit depends on how much of \(\Omega\) resides in the bonds. One extreme keeps all of \(\Omega\) there and lets the strain act on long waves only; the correlations are then those of a temperature far below the chemical critical point, and the effect is large. If the strain term \(2w\) is added to the chemical curvature of the tree approximation, the isotropic model has, by a narrow margin, no coherent spinodal left at \(c=0.5\), and with the softest cubic direction the limit there is about 1330 K. The other extreme applies the isotropic elastic result down to single cations. For occupations 0 and 1, \(\langle\delta c^2\rangle=c(1-c)\), so the strain energy is \(wc(1-c)\) whatever the arrangement. It is then the part of \(\Omega\) that cannot cause short-range order, and the bonds carry only \(\Omega-w\). The critical temperatures scale by \((\Omega-w)/\Omega=0.508\), and the isotropic coherent limit at \(c=0.5\) becomes about 1350 K on the tree and about 1200 K on the real lattice. In either case the verdict of instability at \(c=0.5\) is not secure.

The coherent limit at \(c=0.5\) is most sensitive to the two lattice parameters, because only their small difference enters \(\eta\): an error of 1% in one of them alone moves the limit by roughly 500 K. They must therefore be known much more accurately than \(\Omega\) or the elastic constants. An error of 10% in \(\Omega\) moves both spinodals at \(c=0.5\) by about 290 K, and an error of 10% in the difference changes the fall by about 300 K. The chemical value of 2901 K is comparable with the melting temperatures of such oxides and is best read as a measure of \(\Omega\). Real films also depart from the model in other ways: zirconia-rich material can be tetragonal or monoclinic, cerium can be reduced to a larger ion, and grain boundaries relax strain. These effects are not sized here, so the result is a stability limit of the cubic solution and not a phase diagram. Hafnia and zirconia have nearly equal lattice parameters, and the quadratic dependence on \(\eta\) makes their coherency correction small.

Coherency itself can fail as unmixing proceeds. Between fully separated layers, dislocations that each take up one cation–cation distance, \(a/\sqrt2\), would cancel the mismatch at a spacing of \(a/(\sqrt2\,\eta)=6.5\) nm. The limit derived here concerns the first, small fluctuations, for which the strains are still weak. The values used are collected in the numerical output below.

## Numbers as computed

```
Lattice parameter, c=0: 0.511 nm
Lattice parameter, c=1: 0.541 nm
Interaction energy Omega: 0.50 eV per cation
Young modulus E: 230 GPa
Poisson ratio nu: 0.31
Coherency modulus Y=E/(1-nu): 333.3 GPa
Box test, lowest nonuniform stiffness/2: 333.3 GPa
Box test, highest stiffness/2: 333.3 GPa
Anneal temperature: 1273 K
c=0.2: lattice parameter 0.5170 nm
c=0.2: eta 0.05803
c=0.2: volume per cation 0.03455 nm^3
c=0.2: strain energy w 0.2420 eV per cation
c=0.2: relative fall w/Omega 0.484
c=0.2: chemical spinodal 1857 K
c=0.2: coherent spinodal 958 K
c=0.2: fall 899 K
c=0.2: numerical roots 1857, 958 K
c=0.5: lattice parameter 0.5260 nm
c=0.5: eta 0.05703
c=0.5: volume per cation 0.03638 nm^3
c=0.5: strain energy w 0.2462 eV per cation
c=0.5: relative fall w/Omega 0.492
c=0.5: chemical spinodal 2901 K
c=0.5: coherent spinodal 1472 K
c=0.5: fall 1429 K
c=0.5: numerical roots 2901, 1472 K
Top of coherent spinodal: c=0.493, T=1473 K
Threshold mismatch eta* at c=0.5: 0.0813
Cubic constants C11, C12, C44: 400, 100, 60 GPa
Cubic modulus along 100 (stiffest): 450.0 GPa
Cubic modulus along 111 (softest): 257.1 GPa
Supposed softening when hot: 10 %
Surface fall / bulk fall: 0.345
c=0.2: coherent, cubic anisotropy 1163 K
c=0.2: coherent, softened 1048 K
c=0.2: coherent, both 1233 K
c=0.2: bare-surface mode 1547 K
c=0.5: coherent, cubic anisotropy 1799 K
c=0.5: coherent, softened 1615 K
c=0.5: coherent, both 1909 K
c=0.5: bare-surface mode 2408 K
Film thickness taken as wavelength: 5.0 nm
Further fall at that wavelength, c=0.5: 105 K
Chemical critical point, bond tree: 2652 K
Its shift from random mixing: 249 K
Dislocation spacing, full misfit: 6.5 nm
```
